# Why divacancy spins in natural SiC can outlast NV spins in diamond: test program

```python
"""Result under test: in natural crystals at 50 mT, in a model that leaves out
the mixing of electron levels, the Hahn-echo time T2 of a
divacancy in 4H-SiC exceeds that of an NV centre in diamond, because unlike
nuclei cannot exchange spin, like nuclei cannot be nearest neighbours, and the
29Si moment is small.
Symbols: t total echo time (s); lengths in nm; couplings in rad/s;
gamma in rad/s/T; r, theta: nuclear pair vector; R: electron-to-pair distance;
X: transverse pair coupling; h0, h1: pair splitting for electron m=0, m=-1;
S(t): occupation-averaged sum of pair losses, mean coherence about exp(-S).
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.spatial import cKDTree
from scipy.special import gamma as gamma_function

rng = np.random.default_rng(7)
FIELD = 0.050
G_C = 2 * np.pi * 10.708e6
G_SI = -2 * np.pi * 8.465e6
G_E = sc.physical_constants["electron gyromag. ratio"][0]
P_C, P_SI = 0.0107, 0.0468
PAIR_CUT, BATH_RADIUS, CORE = 1.5, 5.5, 0.5


def dip(g1, g2):
    """Dipolar constant in rad/s nm^3."""
    return sc.mu_0 / (4 * np.pi) * g1 * g2 * sc.hbar * 1e27


# ---------- crystals: bilayers stacked along the defect axis ----------
def crystal(a, layer, stacking):
    vectors = np.array([[a, 0, 0], [-a / 2, a * np.sqrt(3) / 2, 0],
                        [0, 0, layer * len(stacking)]])
    lateral = {"A": (0, 0), "B": (1 / 3, 2 / 3), "C": (2 / 3, 1 / 3)}
    basis, sub = [], []
    for k, name in enumerate(stacking):
        xy = lateral[name][0] * vectors[0] + lateral[name][1] * vectors[1]
        for s, lift in ((0, 0.0), (1, 0.75)):
            basis.append(xy + np.array([0, 0, (k + lift) * layer]))
            sub.append(s)
    return dict(vec=vectors, basis=np.array(basis), sub=np.array(sub),
                volume=abs(np.linalg.det(vectors)))


def sites_around(host, centre, radius):
    v = host["vec"]
    n = int(radius / (v[0, 0] * 0.866)) + 3
    m = int(radius / v[2, 2]) + 2
    grid = np.array(np.meshgrid(np.arange(-n, n + 1), np.arange(-n, n + 1),
                                np.arange(-m, m + 1), indexing="ij"))
    cells = grid.reshape(3, -1).T @ v
    pos = (cells[:, None, :] + host["basis"][None] - centre).reshape(-1, 3)
    sub = np.tile(host["sub"], len(cells))
    dist = np.linalg.norm(pos, axis=1)
    keep = (dist < radius) & (dist > 1e-6)
    return pos[keep], sub[keep]


A_DIAMOND, A_SIC, C_SIC = 0.3567, 0.3073, 1.0053
diamond = crystal(A_DIAMOND / np.sqrt(2), A_DIAMOND / np.sqrt(3), "ABC")
sic = crystal(A_SIC, C_SIC / 4, "ABCB")

# ---------- universal functions of the position integral ----------
U_MAX = 200.0
s_grid = np.linspace(0, U_MAX ** 0.25, 12001)
u_grid = s_grid ** 4
x_table = np.linspace(0, 30, 601)
j_table = np.empty_like(x_table)
for k, xv in enumerate(x_table):
    root = np.sqrt(u_grid ** 2 + xv ** 2)
    f = 4 * s_grid ** 4 * np.sinc(root / np.pi) ** 2
    j_table[k] = np.sum((f[1:] + f[:-1]) / 2) * (s_grid[1] - s_grid[0])
j_table += (2 / 3) * U_MAX ** -0.75
J0 = -0.5 * 2 ** 0.75 * gamma_function(-0.75) * np.cos(3 * np.pi / 8)
assert abs(j_table[0] / J0 - 1) < 2e-3


def J(x):
    return np.interp(x, x_table, j_table)


def midpoints(lo, hi, n):
    return lo + (hi - lo) * (np.arange(n) + 0.5) / n


cN = midpoints(-1, 1, 200)[:, None]
phiN = midpoints(0, np.pi, 100)[None, :]
c_table = np.linspace(0, 1, 81)
h_table = []
for c in c_table:
    along = np.sqrt(1 - cN ** 2) * np.sqrt(1 - c * c) * np.cos(phiN) + cN * c
    slope = (15 * cN ** 2 - 3) * along - 6 * cN * c
    h_table.append(4 * np.pi * np.mean(np.abs(slope) ** 0.75))
h_table = np.array(h_table)


def H_angle(c):
    return np.interp(np.abs(c), c_table, h_table)


def integrated_loss(t, g, r, c):
    """Loss of a like pair integrated over its position, nm^3."""
    x = dip(g, g) * t * np.abs(1 - 3 * c * c) / (8 * r ** 3)
    reach = (abs(dip(G_E, g)) * r * t / 4) ** 0.75 / 4
    return reach * H_angle(c) * np.sin(x) ** 2 * J(x)


# ---------- lattice sum for S(t) ----------
for host in (diamond, sic):
    rr, cc, so, sr = [], [], [], []
    for centre, sub0 in zip(host["basis"], host["sub"]):
        pos, sub = sites_around(host, centre, PAIR_CUT)
        d = np.linalg.norm(pos, axis=1)
        rr.append(d)
        cc.append(pos[:, 2] / d)
        so.append(np.full(len(d), sub0))
        sr.append(sub)
    host["off"] = [np.concatenate(q) for q in (rr, cc, so, sr)]


def S_sum(t, host, species, r_min=0.0):
    """species: list of (gamma, occupation of sublattice 0, of sublattice 1)."""
    r, c, so, sr = host["off"]
    total = 0.0
    for g, p0, p1 in species:
        p = np.array([p0, p1])
        weight = p[so] * p[sr] * (r > r_min)
        total += np.sum(weight * integrated_loss(t, g, r, c))
    return total / (2 * host["volume"])


def T2_sum(host, species):
    return brentq(lambda t: S_sum(t, host, species) - 1, 5e-5, 8e-3)


def T2_weak_pairs(host, species):
    """Closed power law valid when every pair flips only weakly."""
    r, c, so, sr = host["off"]
    coefficient = 0.0
    for g, p0, p1 in species:
        p = np.array([p0, p1])
        front = (abs(dip(G_E, g)) / 4) ** 0.75 * (dip(g, g) / 8) ** 2 * J0 / 4
        coefficient += front * np.sum(p[so] * p[sr] * H_angle(c)
                                      * (1 - 3 * c * c) ** 2 * r ** -5.25)
    return (coefficient / (2 * host["volume"])) ** (-4 / 11)


nat_dia = [(G_C, P_C, P_C)]
nat_sic = [(G_SI, P_SI, 0), (G_C, 0, P_C)]
T_dia, T_sic = T2_sum(diamond, nat_dia), T2_sum(sic, nat_sic)
T_same = T2_sum(sic, [(G_SI, P_SI, P_C)])
T_scrambled = T2_sum(sic, [(G_SI, P_SI / 2, P_SI / 2), (G_C, P_C / 2, P_C / 2)])
T_moment = T2_sum(sic, [(G_C, P_SI, 0), (G_C, 0, P_C)])
T_none = T2_sum(sic, [(G_C, P_SI, P_C)])
T_weak = T2_weak_pairs(sic, nat_sic)
r, c, so, sr = sic["off"]
like_min_sic = r[so == sr].min()
unlike_min_sic = r[so != sr].min()
like_min_dia = diamond["off"][0].min()
close_share = 1 - (S_sum(T_dia, diamond, nat_dia, 0.999 * like_min_sic)
                   / S_sum(T_dia, diamond, nat_dia))
assert T_sic > 1.1 * T_dia
assert max(T_same, T_scrambled, T_moment) < 0.9 * T_sic
assert T_none < T_dia
assert close_share > 0.5
assert abs(T_weak / T_sic - 1) < 0.08


def stretch(host, species, t):
    return np.log(S_sum(1.05 * t, host, species)
                  / S_sum(t / 1.05, host, species)) / (2 * np.log(1.05))


# ---------- brute-force check of the position integral ----------
t_test, r_test, c_test = 1e-3, like_min_sic, 0.3
half = r_test / 2 * np.array([np.sqrt(1 - c_test ** 2), 0, c_test])
logR = midpoints(np.log(0.25), np.log(12), 600)
Rg, cg, pg = np.meshgrid(np.exp(logR), midpoints(-1, 1, 48),
                         midpoints(0, np.pi, 40), indexing="ij")
sg = np.sqrt(1 - cg ** 2)
xyz = [Rg * sg * np.cos(pg), Rg * sg * np.sin(pg), Rg * cg]


def dipole_shape(x, y, z):
    d2 = x * x + y * y + z * z
    return (1 - 3 * z * z / d2) / d2 ** 1.5


dA = dip(G_E, G_SI) * (dipole_shape(*[q + h for q, h in zip(xyz, half)])
                       - dipole_shape(*[q - h for q, h in zip(xyz, half)]))
X_test = dip(G_SI, G_SI) * (1 - 3 * c_test ** 2) / (2 * r_test ** 3)
w = np.hypot(dA, X_test)
Q = (dA / w * np.sin(X_test * t_test / 4) * np.sin(w * t_test / 4)) ** 2
brute = np.sum(Q * Rg ** 3) * (logR[1] - logR[0]) * 4 * np.pi / (48 * 40)
formula = integrated_loss(t_test, G_SI, r_test, c_test)
assert abs(brute / formula - 1) < 0.05  # finite r/R and inner cut-off


# ---------- explicit pairs: both flip channels ----------
def hyperfine(pos, g):
    return dip(G_E, g) * dipole_shape(*pos.T)


def channels(pos, g, pairs, field):
    i, j = pairs.T
    d = pos[i] - pos[j]
    r = np.linalg.norm(d, axis=1)
    c2 = (d[:, 2] / r) ** 2
    C = dip(g[i], g[j]) / r ** 3
    A = hyperfine(pos, g)
    unlike = g[i] != g[j]
    u = unlike
    X = np.concatenate([C * (1 - 3 * c2) / 2, 1.5 * (C * (1 - c2))[u]])
    h0 = -field * np.concatenate([g[i] - g[j], (g[i] + g[j])[u]])
    dh = np.concatenate([A[i] - A[j], (A[i] + A[j])[u]])
    w0 = np.hypot(X, h0) + 1e-9
    w1 = np.hypot(X, h0 + dh) + 1e-9
    return (X * dh / (w0 * w1)) ** 2, w0, w1, np.concatenate([u, u[u]])


def losses(t, ch):
    return ch[0] * (np.sin(ch[1] * t / 4) * np.sin(ch[2] * t / 4)) ** 2


sx = np.array([[0, 1], [1, 0]]) / 2
sy = np.array([[0, -1j], [1j, 0]]) / 2
sz = np.diag([0.5, -0.5])
one = np.eye(2)


def echo_trace(H0, H1, times):
    e0, v0 = np.linalg.eigh(H0)
    e1, v1 = np.linalg.eigh(H1)
    out = []
    for t in times:
        U0 = (v0 * np.exp(-1j * e0 * t / 2)) @ v0.conj().T
        U1 = (v1 * np.exp(-1j * e1 * t / 2)) @ v1.conj().T
        out.append(np.trace((U0 @ U1).conj().T @ (U1 @ U0)).real / len(e0))
    return np.array(out)


def exact_pair(pos, g, field, times):
    I1 = [np.kron(s, one) for s in (sx, sy, sz)]
    I2 = [np.kron(one, s) for s in (sx, sy, sz)]
    d = pos[0] - pos[1]
    r = np.linalg.norm(d)
    n = d / r
    dot = sum(a @ b for a, b in zip(I1, I2))
    n1 = sum(q * a for q, a in zip(n, I1))
    n2 = sum(q * a for q, a in zip(n, I2))
    H0 = dip(g[0], g[1]) / r ** 3 * (dot - 3 * n1 @ n2)
    H0 = H0 - field * (g[0] * I1[2] + g[1] * I2[2])
    A = hyperfine(pos, g)
    return echo_trace(H0, H0 + A[0] * I1[2] + A[1] * I2[2], times)


pair_times = np.linspace(0, 2e-3, 201)
origin = np.array([1.0, 0.3, 0.5])
tilt = np.array([np.sqrt(8) / 3, 0, -1 / 3])
axis = np.array([0, 0, 1.0])
one_pair = np.array([[0, 1]])


def compare_pair(bond, g):
    pos = np.array([origin, origin + bond])
    g = np.array(g)
    ch = channels(pos, g, one_pair, FIELD)
    approx = np.array([1 - losses(t, ch).sum() for t in pair_times])
    exact = exact_pair(pos, g, FIELD, pair_times)
    return np.max(np.abs(exact - approx)), np.max(1 - exact)


err_like, loss_like = compare_pair(like_min_dia * tilt, [G_C, G_C])
err_unlike, loss_unlike = compare_pair(unlike_min_sic * axis, [G_SI, G_C])
_, loss_equal = compare_pair(unlike_min_sic * axis, [G_SI, G_SI])
assert err_like < 0.03 and loss_like > 0.2  # second-order shifts remain
assert err_unlike < 1e-3 and loss_unlike < 1e-3 and loss_equal > 0.5

# ---------- explicit random baths ----------
times = np.arange(0, 19) * 2e-4
N_BATH = 80
ops_z = [np.kron(np.kron(np.eye(2 ** k), sz), np.eye(2 ** (5 - k)))
         for k in range(6)]
raising = np.array([[0, 1.0], [0, 0]])
ops_p = [np.kron(np.kron(np.eye(2 ** k), raising), np.eye(2 ** (5 - k)))
         for k in range(6)]
all15 = np.array([(i, j) for i in range(6) for j in range(i + 1, 6)])


def six_spin_test(pos, g, t):
    """Exact and pair-product echo loss of six like nuclei."""
    H0 = np.zeros((64, 64))
    for i, j in all15:
        d = dip(g[i], g[j]) * dipole_shape(*(pos[i] - pos[j]))
        flip = ops_p[i] @ ops_p[j].T
        H0 += d * (ops_z[i] @ ops_z[j] - (flip + flip.T) / 4)
    H1 = H0 + sum(a * z for a, z in zip(hyperfine(pos, g), ops_z))
    exact = echo_trace(H0, H1, [t])[0]
    return 1 - exact, 1 - np.prod(1 - losses(t, channels(pos, g, all15, FIELD)))


def first_crossing(L):
    below = np.nonzero(L < np.exp(-1))[0]
    if len(below) == 0:
        return times[-1]
    k = below[0]
    return times[k - 1] + (times[k] - times[k - 1]) * (
        (L[k - 1] - np.exp(-1)) / (L[k - 1] - L[k]))


def run_baths(host, g_sub, p_sub):
    pos_all, sub_all = sites_around(host, host["basis"][0], BATH_RADIUS)
    keep = np.linalg.norm(pos_all, axis=1) > CORE
    pos_all, sub_all = pos_all[keep], sub_all[keep]
    p_site, g_site = np.array(p_sub)[sub_all], np.array(g_sub)[sub_all]
    L = np.ones((N_BATH, len(times)))
    S1, S1_unlike, near, modulation, six = [], [], [], [], []
    for b in range(N_BATH):
        pick = rng.random(len(p_site)) < p_site
        pos, g = pos_all[pick], g_site[pick]
        pairs = cKDTree(pos).query_pairs(PAIR_CUT, output_type="ndarray")
        ch = channels(pos, g, pairs, FIELD)
        for k, t in enumerate(times[1:], 1):
            q = losses(t, ch)
            L[b, k] = np.prod(1 - q)
            if k == 5:
                S1.append(q.sum())
                S1_unlike.append(q[ch[3]].sum())
                q_ref = q[:len(pairs)].copy()
        first = pos[g == g_sub[0]]
        inner = first[np.linalg.norm(first, axis=1) < 4]
        near.append(cKDTree(first).query(inner, k=2)[0][:, 1].mean())
        R = np.linalg.norm(pos, axis=1)
        cz = pos[:, 2] / R
        perp = 3 * dip(G_E, g) * cz * np.sqrt(1 - cz ** 2) / R ** 3
        split = np.hypot(perp, -g * FIELD + hyperfine(pos, g))
        modulation.append(np.sum((perp / split) ** 2) / 2)
        if b < 25:
            same = (g[pairs[:, 0]] == g_sub[0]) & (g[pairs[:, 1]] == g_sub[0])
            chosen = set()
            for k in np.argsort(-q_ref * same):
                trial = chosen | set(pairs[k].tolist())
                if len(trial) <= 6:
                    chosen = trial
                if len(chosen) == 6:
                    break
            ids = np.array(sorted(chosen))
            six.append(six_spin_test(pos[ids], g[ids], times[5]))
    boot = [first_crossing(L[rng.integers(0, N_BATH, N_BATH)].mean(0))
            for _ in range(200)]
    six = np.array(six)
    return dict(T2=first_crossing(L.mean(0)), err=np.std(boot),
                each=np.array([first_crossing(row) for row in L]),
                S=np.mean(S1), sem=np.std(S1) / np.sqrt(N_BATH),
                unlike=np.mean(S1_unlike) / np.mean(S1), near=np.mean(near),
                modulation=np.median(modulation), six_loss=six[:, 0].mean(),
                six_err=np.mean(np.abs(six[:, 0] - six[:, 1])))


mc_dia = run_baths(diamond, [G_C, G_C], [P_C, P_C])
mc_sic = run_baths(sic, [G_SI, G_C], [P_SI, P_C])
S_dia, S_sic = (S_sum(times[5], diamond, nat_dia), S_sum(times[5], sic, nat_sic))
for mc, S_ref, T_ref in ((mc_dia, S_dia, T_dia), (mc_sic, S_sic, T_sic)):
    # statistical error plus finite r/R, core and bath-size corrections
    assert abs(mc["S"] - S_ref) < 4 * mc["sem"] + 0.08 * S_ref
    assert abs(mc["T2"] / T_ref - 1) < 0.2
    assert mc["six_err"] < 0.25 * mc["six_loss"]
assert mc_sic["T2"] - mc_dia["T2"] > 2 * np.hypot(mc_sic["err"], mc_dia["err"])
assert mc_sic["unlike"] < 0.02
wins = np.mean(mc_sic["each"][:, None] > mc_dia["each"][None, :])

# ---------- sizes of neglected effects ----------
# Not sized here: the divacancy levels m=0 and m=-1 cross near 47 mT. Their
# mixing can add pair loss at 50 mT, and the model fails closer to the crossing.
impurity = 1 / (dip(G_E, G_E) * T_sic) * 1e21
T1_needed = 0.9 * T_sic / (1 - S_sum(0.9 * T_sic, sic, nat_sic))
polarization = sc.hbar * G_C * FIELD / (2 * sc.k * 4.0)

n_dia = len(diamond["basis"]) * P_C / diamond["volume"]
n_si = 4 * P_SI / sic["volume"]
n_c = 4 * P_C / sic["volume"]
assert n_si + n_c > n_dia and n_si > n_dia
MHz = 2 * np.pi * 1e6
print(f"field {FIELD*1e3:.0f} mT; abundance 13C {P_C*100:.2f} %, 29Si {P_SI*100:.2f} %")
print(f"gamma/2pi: 13C {G_C/MHz:.3f}, 29Si {G_SI/MHz:.3f} MHz/T")
print(f"lattice: diamond a {A_DIAMOND} nm; 4H-SiC a {A_SIC}, c {C_SIC} nm")
print(f"13C density in diamond: {n_dia:.3f} nm^-3")
print(f"29Si, 13C, total density in SiC: {n_si:.3f}, {n_c:.3f}, {n_si+n_c:.3f} nm^-3")
print(f"smallest like-spin distance: diamond {like_min_dia:.4f}, SiC {like_min_sic:.4f} nm")
print(f"smallest unlike-spin distance in SiC: {unlike_min_sic:.4f} nm")
print(f"mean nearest like spin: 13C in diamond {mc_dia['near']:.3f}, 29Si in SiC {mc_sic['near']:.3f} nm")
print(f"dipolar constant/2pi: 13C-13C {dip(G_C,G_C)/2/np.pi:.3f}, 29Si-29Si {dip(G_SI,G_SI)/2/np.pi:.3f} Hz nm^3")
print(f"electron-nuclear constant/2pi: 13C {abs(dip(G_E,G_C))/2e3/np.pi:.2f}, 29Si {abs(dip(G_E,G_SI))/2e3/np.pi:.2f} kHz nm^3")
print(f"unlike flip-flop detuning/2pi: {(G_C-G_SI)*FIELD/2e3/np.pi:.1f} kHz")
print(f"unlike double-flip detuning/2pi: {(G_C+G_SI)*FIELD/2e3/np.pi:.1f} kHz")
print(f"closest unlike pair, dipolar constant/r^3/2pi: {abs(dip(G_C,G_SI))/unlike_min_sic**3/2/np.pi:.0f} Hz")
print(f"largest loss over time, closest unlike pair at one test position, exact: {loss_unlike:.1e}")
print(f"same pair with both moments 29Si: {loss_equal:.3f}")
print(f"pair formula error: like {err_like:.1e}, unlike {err_unlike:.1e}")
print(f"J(0): {J0:.4f}; position integral: brute {brute:.4f}, formula {formula:.4f} nm^3")
print(f"S at 1 ms, lattice sum: diamond {S_dia:.3f}, SiC {S_sic:.3f}")
print(f"S at 1 ms, random baths: diamond {mc_dia['S']:.3f} +- {mc_dia['sem']:.3f}, SiC {mc_sic['S']:.3f} +- {mc_sic['sem']:.3f}")
print(f"T2, lattice sum up to the pair cutoff: diamond {T_dia*1e3:.3f}, SiC {T_sic*1e3:.3f} ms; ratio {T_sic/T_dia:.3f}")
print(f"T2, {N_BATH} random baths each: diamond {mc_dia['T2']*1e3:.2f} +- {mc_dia['err']*1e3:.2f}, SiC {mc_sic['T2']*1e3:.2f} +- {mc_sic['err']*1e3:.2f} ms")
print(f"T2 of SiC from weak-pair power law: {T_weak*1e3:.3f} ms")
print(f"log slope of S at T2: diamond {stretch(diamond,nat_dia,T_dia):.2f}, SiC {stretch(sic,nat_sic,T_sic):.2f}")
for name, mc in (("diamond", mc_dia), ("SiC", mc_sic)):
    lo, hi = np.percentile(mc["each"], [10, 90]) * 1e3
    print(f"single-centre T2, 10th to 90th percentile, {name}: {lo:.2f} to {hi:.2f} ms")
print(f"chance that a random SiC centre outlasts a random diamond one: {wins:.2f}")
print(f"share of diamond loss at T2 from pairs closer than {like_min_sic:.3f} nm: {close_share:.3f}")
print(f"SiC T2, all moments equal to 29Si (unlike pairs resonant): {T_same*1e3:.3f} ms")
print(f"SiC T2, species scrambled over both sublattices: {T_scrambled*1e3:.3f} ms")
print(f"SiC T2, 29Si moment as large as 13C, unlike pairs still off: {T_moment*1e3:.3f} ms")
print(f"SiC T2, all spins identical with 13C moment: {T_none*1e3:.3f} ms")
print(f"unlike-pair share of pair loss in the sampled SiC baths at 1 ms (rare pairs make the full average much larger): {mc_sic['unlike']:.1e}")
print(f"six-spin exact loss at 1 ms: diamond {mc_dia['six_loss']:.3f}, SiC {mc_sic['six_loss']:.3f}")
print(f"mean error of pair product there: diamond {mc_dia['six_err']:.3f}, SiC {mc_sic['six_err']:.3f}")
print(f"neglected echo modulation from nuclei outside the empty core, median summed mean loss: diamond {mc_dia['modulation']:.3f}, SiC {mc_sic['modulation']:.3f}")
print(f"electron-spin impurity density with coupling*T2 = 1 in SiC: {impurity:.1e} cm^-3")
print(f"relaxation time that would shorten SiC T2 by 10 %: {T1_needed*1e3:.1f} ms")
print(f"13C polarization at 4 K: {polarization:.1e}")
print("done: every assertion held")
```

It prints:

```
field 50 mT; abundance 13C 1.07 %, 29Si 4.68 %
gamma/2pi: 13C 10.708, 29Si -8.465 MHz/T
lattice: diamond a 0.3567 nm; 4H-SiC a 0.3073, c 1.0053 nm
13C density in diamond: 1.886 nm^-3
29Si, 13C, total density in SiC: 2.277, 0.521, 2.798 nm^-3
smallest like-spin distance: diamond 0.1545, SiC 0.3073 nm
smallest unlike-spin distance in SiC: 0.1882 nm
mean nearest like spin: 13C in diamond 0.452, 29Si in SiC 0.438 nm
dipolar constant/2pi: 13C-13C 7.598, 29Si-29Si 4.748 Hz nm^3
electron-nuclear constant/2pi: 13C 19.88, 29Si 15.72 kHz nm^3
unlike flip-flop detuning/2pi: 958.6 kHz
unlike double-flip detuning/2pi: 112.1 kHz
closest unlike pair, dipolar constant/r^3/2pi: 901 Hz
largest loss over time, closest unlike pair at one test position, exact: 2.8e-11
same pair with both moments 29Si: 0.956
pair formula error: like 1.6e-06, unlike 4.4e-16
J(0): 1.5556; position integral: brute 0.2597, formula 0.2606 nm^3
S at 1 ms, lattice sum: diamond 1.250, SiC 0.462
S at 1 ms, random baths: diamond 1.187 +- 0.048, SiC 0.463 +- 0.009
T2, lattice sum up to the pair cutoff: diamond 0.905, SiC 1.329 ms; ratio 1.468
T2, 80 random baths each: diamond 0.94 +- 0.02, SiC 1.33 +- 0.01 ms
T2 of SiC from weak-pair power law: 1.319 ms
log slope of S at T2: diamond 2.23, SiC 2.71
single-centre T2, 10th to 90th percentile, diamond: 0.67 to 1.11 ms
single-centre T2, 10th to 90th percentile, SiC: 1.24 to 1.42 ms
chance that a random SiC centre outlasts a random diamond one: 0.99
share of diamond loss at T2 from pairs closer than 0.307 nm: 0.799
SiC T2, all moments equal to 29Si (unlike pairs resonant): 0.985 ms
SiC T2, species scrambled over both sublattices: 1.020 ms
SiC T2, 29Si moment as large as 13C, unlike pairs still off: 0.917 ms
SiC T2, all spins identical with 13C moment: 0.668 ms
unlike-pair share of pair loss in the sampled SiC baths at 1 ms (rare pairs make the full average much larger): 8.6e-07
six-spin exact loss at 1 ms: diamond 0.399, SiC 0.050
mean error of pair product there: diamond 0.001, SiC 0.000
neglected echo modulation from nuclei outside the empty core, median summed mean loss: diamond 0.040, SiC 0.069
electron-spin impurity density with coupling*T2 = 1 in SiC: 2.3e+15 cm^-3
relaxation time that would shorten SiC T2 by 10 %: 4.8 ms
13C polarization at 4 K: 3.2e-06
done: every assertion held
```
